# How Self-Interstitial Supersaturation Mobilises Substitutional Gold in Silicon: verification in Python

```python
# Result under test: for kick-out, Au_i <-> Au_s + I, partial equilibrium gives
#   C_s/C_i = R0/S,  mobile fraction f = S/(S+R0),  D_eff = f*D_i,
# where S = C_I/C_I_eq and R0 = C_s_eq/C_i_eq.
# Au_i: mobile interstitial gold; Au_s: immobile substitutional gold;
# I: silicon self-interstitial; V: vacancy. Lengths in cm, times in s,
# concentrations in cm^-3. Parameters are round, rough model values.
import numpy as np
from scipy.constants import k, e
from scipy.integrate import solve_ivp
from scipy.special import gammaln

temp_c = 1000.0
kt = k * (temp_c + 273.15) / e
cs_eq, ci_eq, cI_eq = 1e16, 1e14, 1e11
R0 = cs_eq / ci_eq
S_high = 20.0
D_i, D_I = 1e-5, 5e-6
L, anneal, gold = 0.03, 600.0, 1e12
radius = 5e-8
k_rev = 4 * np.pi * radius * D_I       # diffusion-limited Au_s + I capture
a_rate = k_rev * cI_eq


def mobile(S, ratio=R0):
    return S / (S + ratio)


def ensemble(S):
    """Sum over defect numbers; ln(S) multiplies the excess host-atom count."""
    sites, n_gold = 100000, 4
    ns, nI, nV = np.meshgrid(np.arange(n_gold + 1), np.arange(81),
                             np.arange(41), indexing="ij")
    ni = n_gold - ns
    logw = -(gammaln(ns + 1) + gammaln(nV + 1)
             + gammaln(sites - ns - nV + 1) + gammaln(ni + 1)
             + gammaln(nI + 1) + gammaln(sites - ni - nI + 1))
    logw += ns * np.log(R0) + nI * np.log(0.5 / sites)
    logw += nV * np.log(3.0 / sites) + np.log(S) * (nI - ns - nV)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    return (w * ns).sum() / (w * ni).sum(), (w * nI).sum(), (w * nV).sum()


stat = {S: ensemble(S) for S in (1.0, 5.0, S_high)}
for S, (ratio, nI, nV) in stat.items():
    assert abs(ratio / (R0 / S) - 1) < 2e-3
    assert abs(ratio * nI / (stat[1.0][0] * stat[1.0][1]) - 1) < 2e-3
    assert abs(nI * nV / (stat[1.0][1] * stat[1.0][2]) - 1) < 2e-3


def closed_formula(total):
    K = R0 * cI_eq
    B = S_high * cI_eq + total * mobile(1.0)
    b = K + total - B
    return (-b + np.sqrt(b * b + 4 * B * K)) / (2 * cI_eq)


def closed_kinetics(total):
    g = total / cI_eq

    def rhs(t, y):
        u, v, w = y
        r = a_rate * (R0 * u - w * v)
        return [-r, r, g * r]
    start = [mobile(1.0), 1 - mobile(1.0), S_high]
    out = solve_ivp(rhs, (0, 200), start, method="BDF", rtol=1e-9, atol=1e-11)
    assert out.success
    return out.y[2, -1]


closed = {}
for total in (gold, 10 * gold):
    closed[total] = closed_formula(total)
    assert abs(closed_kinetics(total) / closed[total] - 1) < 1e-5


def laplacian(n, h, left_fixed, right_fixed):
    A = np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
    A += np.diag(np.ones(n - 1), -1)
    A[0, 0] = -3 if left_fixed else -1
    A[-1, -1] = -3 if right_fixed else -1
    return A / h**2


def wafer(total, S_front, S_start, t_end=anneal, sink=True, S_back=None, n=80):
    """Finite-rate kick-out and diffusion; returns total gold / initial gold."""
    h, g = L / n, total / cI_eq
    A_gold = D_i * laplacian(n, h, sink, False)
    A_I = D_I * laplacian(n, h, True, S_back is not None)
    source = np.zeros(n)
    source[0] = 2 * D_I * S_front / h**2
    if S_back is not None:
        source[-1] = 2 * D_I * S_back / h**2
    one = np.eye(n)

    def rhs(t, y):
        u, v, w = y[:n], y[n:2*n], y[2*n:]
        r = a_rate * (R0 * u - w * v)
        return np.concatenate((A_gold @ u - r, r, A_I @ w + source + g * r))

    def jac(t, y):
        ru = a_rate * R0 * one
        rv = -a_rate * np.diag(y[2*n:])
        rw = -a_rate * np.diag(y[n:2*n])
        return np.block([[A_gold - ru, -rv, -rw], [ru, rv, rw],
                         [g * ru, g * rv, A_I + g * rw]])
    f0 = mobile(S_start)
    y0 = np.concatenate((np.full(n, f0), np.full(n, 1 - f0),
                         np.full(n, S_start)))
    out = solve_ivp(rhs, (0, t_end), y0, method="BDF", jac=jac,
                    t_eval=[t_end], rtol=1e-6, atol=1e-9)
    assert out.success
    y = out.y[:, -1]
    return y[:n] + y[n:2*n], y[2*n:]


def series(S):
    odd = 2 * np.arange(300) + 1
    rate = mobile(S) * D_i * np.pi**2 / (4 * L**2)
    return np.sum(8 / (np.pi * odd)**2 * np.exp(-odd**2 * rate * anneal))


trace = 1e5                          # too little gold to disturb S
ideal = {S: series(S) for S in (1.0, S_high)}
pinned = {S: wafer(trace, S, S)[0].mean() for S in (1.0, S_high)}
for S in ideal:
    assert abs(pinned[S] - ideal[S]) < 4e-3

# With no gold sink, gold should avoid the self-interstitial-rich face.
profile, S_profile = wafer(trace, S_high, 1.0, 40000.0, False, 1.0, 40)
pred = 1 + R0 / S_profile
pred /= pred.mean()
assert np.max(np.abs(profile / pred - 1)) < 0.01
assert profile[0] < profile[-1]

full_1 = wafer(gold, 1.0, 1.0)[0].mean()
full_S = wafer(gold, S_high, 1.0)[0].mean()
delay = wafer(trace, S_high, 1.0)[0].mean()
consume = wafer(gold, S_high, S_high)[0].mean()
back = wafer(gold, S_high, 1.0, S_back=1.0)[0].mean()
heavy = wafer(10 * gold, S_high, 1.0)[0].mean()
grid_1 = abs(wafer(gold, 1.0, 1.0, n=40)[0].mean() - full_1)
grid_S = abs(wafer(gold, S_high, 1.0, n=40)[0].mean() - full_S)
assert max(grid_1, grid_S) < 0.01    # second-order spatial grid error
assert full_S < full_1 and full_1 > ideal[1.0]
assert delay > ideal[S_high] and consume > ideal[S_high]
assert full_S > max(delay, consume)
assert back > full_S and heavy > full_S


def rate_error(barrier):
    """Fractional slowing of the longest mode by finite reaction rate."""
    q2 = (np.pi / (2 * L))**2
    slow = np.exp(-barrier / kt)
    forward, reverse = a_rate * R0 * slow, a_rate * S_high * slow
    M = np.array([[-D_i * q2 - forward, reverse], [forward, -reverse]])
    exact = -np.max(np.linalg.eigvals(M).real)
    return 1 - exact / (mobile(S_high) * D_i * q2)


assert 0 < rate_error(0.0) < 0.01
n_intrinsic, doping, heavy_doping = 1e19, 1e16, 1e20
fermi = np.exp(np.arcsinh(doping / (2 * n_intrinsic)))
fermi_heavy = np.exp(np.arcsinh(heavy_doping / (2 * n_intrinsic)))
cV_eq = 1e11
vac_loss = cV_eq * (1 - 1 / S_high) / (S_high * cI_eq)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", temp_c, "deg C")
show("Equilibrium Au_s at gold solubility", cs_eq, "cm^-3")
show("Equilibrium Au_i at gold solubility", ci_eq, "cm^-3")
show("Equilibrium self-interstitials", cI_eq, "cm^-3")
show("Mass-action constant K", R0 * cI_eq, "cm^-3")
show("Total gold", gold, "cm^-3")
show("Au_i diffusivity", D_i, "cm^2/s")
show("Self-interstitial diffusivity", D_I, "cm^2/s")
show("Wafer thickness", L * 1e4, "um")
show("Anneal time", anneal / 60, "min")
for S in (1.0, S_high):
    f = mobile(S)
    print(f"S={S:g}: ratio={R0/S:.4g}, mobile fraction={f:.5f}")
    print(f"S={S:g}: Au_i={gold*f:.4g}, Au_s={gold*(1-f):.4g} cm^-3")
    print(f"S={S:g}: D_eff={D_i*f:.4g} cm^2/s, "
          f"decay time={4*L**2/(np.pi**2*D_i*f):.1f} s")
    print(f"S={S:g}: ideal gold left={ideal[S]:.4f}, "
          f"kinetic check={pinned[S]:.4f}")
    print(f"S={S:g}: counted ratio={stat[S][0]:.4f}, mean I={stat[S][1]:.4f}, "
          f"mean V={stat[S][2]:.4f}")
show("Mobility gain", mobile(S_high) / mobile(1.0))
show("Largest possible mobility gain", 1 + R0)
for r in (10.0, 1000.0):
    show(f"Mobility gain if R0={r:g}", mobile(S_high, r) / mobile(1.0, r))
show("Au_s with gold phase present, S=20", cs_eq / S_high, "cm^-3")
show("Closed region final S, example gold", closed[gold])
show("Closed region final S, ten times the gold", closed[10 * gold])
show("No sink: front/back total gold", profile[0] / profile[-1])
show("Full model gold left, S=1 source", full_1)
show("Full model gold left, S=20 source", full_S)
show("Gold left, arrival delay only", delay)
show("Gold left, consumption only", consume)
show("Gold left, back face held at S=1", back)
show("Gold left, ten times the gold", heavy)
show("Grid change in gold left, S=1", grid_1)
show("Grid change in gold left, S=20", grid_S)
show("Capture radius", radius * 1e7, "nm")
show("Finite-rate slowing, no barrier", 100 * rate_error(0.0), "%")
show("Finite-rate slowing, 0.5 eV barrier", 100 * rate_error(0.5), "%")
show("Rough equilibrium vacancies", cV_eq, "cm^-3")
show("I lost to initial vacancies / I at S=20", 100 * vac_loss, "%")
show("Rough intrinsic carrier density", n_intrinsic, "cm^-3")
show("Bulk donor doping", doping, "cm^-3")
show("Ratio shift if Au_s is an acceptor, bulk", 100 * (fermi - 1), "%")
show("Donor doping of a heavily doped layer", heavy_doping, "cm^-3")
show("Ratio factor if Au_s is an acceptor, layer", fermi_heavy)
print("done: every assertion held")
```

Printed output:

```
Temperature: 1000 deg C
Equilibrium Au_s at gold solubility: 1e+16 cm^-3
Equilibrium Au_i at gold solubility: 1e+14 cm^-3
Equilibrium self-interstitials: 1e+11 cm^-3
Mass-action constant K: 1e+13 cm^-3
Total gold: 1e+12 cm^-3
Au_i diffusivity: 1e-05 cm^2/s
Self-interstitial diffusivity: 5e-06 cm^2/s
Wafer thickness: 300 um
Anneal time: 10 min
S=1: ratio=100, mobile fraction=0.00990
S=1: Au_i=9.901e+09, Au_s=9.901e+11 cm^-3
S=1: D_eff=9.901e-08 cm^2/s, decay time=3684.0 s
S=1: ideal gold left=0.7101, kinetic check=0.7105
S=1: counted ratio=99.9946, mean I=0.5000, mean V=2.9998
S=20: ratio=5, mobile fraction=0.16667
S=20: Au_i=1.667e+11, Au_s=8.333e+11 cm^-3
S=20: D_eff=1.667e-06 cm^2/s, decay time=218.9 s
S=20: ideal gold left=0.0523, kinetic check=0.0524
S=20: counted ratio=5.0004, mean I=9.9989, mean V=0.1500
Mobility gain: 16.83
Largest possible mobility gain: 101
Mobility gain if R0=10: 7.333
Mobility gain if R0=1000: 19.63
Au_s with gold phase present, S=20: 5e+14 cm^-3
Closed region final S, example gold: 18.54
Closed region final S, ten times the gold: 11.04
No sink: front/back total gold: 0.07408
Full model gold left, S=1 source: 0.727
Full model gold left, S=20 source: 0.08151
Gold left, arrival delay only: 0.07123
Gold left, consumption only: 0.05849
Gold left, back face held at S=1: 0.3601
Gold left, ten times the gold: 0.2174
Grid change in gold left, S=1: 0.0001358
Grid change in gold left, S=20: 2.95e-05
Capture radius: 0.5 nm
Finite-rate slowing, no barrier: 0.06057 %
Finite-rate slowing, 0.5 eV barrier: 5.519 %
Rough equilibrium vacancies: 1e+11 cm^-3
I lost to initial vacancies / I at S=20: 4.75 %
Rough intrinsic carrier density: 1e+19 cm^-3
Bulk donor doping: 1e+16 cm^-3
Ratio shift if Au_s is an acceptor, bulk: 0.05001 %
Donor doping of a heavily doped layer: 1e+20 cm^-3
Ratio factor if Au_s is an acceptor, layer: 10.1
done: every assertion held
```
